# Bond shortening that matches rutile and fluorite electrostatic energies in HfO2

## Problem

Hafnium dioxide is modelled as a crystal of point ions. Each hafnium ion carries charge \(+2Q\) and each oxygen ion \(-Q\), in units of the elementary charge; formal charges correspond to \(Q=2\). Two structures are compared. In fluorite each Hf has eight oxygen neighbours, and in rutile it has six. Their Madelung constants are \(M_f=5.04\) and \(M_r=4.82\), defined with the factor \(Q^2\) taken out and with the mean nearest Hf–O distance \(d\) as the unit of length. The algebra is in atomic units.

(a) Show that the electrostatic energy per formula unit is \(E=-MQ^2/d\), and state what \(M\) depends on.

(b) Show that, at equal ionic charges, the rutile bonds must be about 4.4 percent shorter than the fluorite bonds for the two electrostatic energies to be equal. How much of this figure is uncertain through the rounding of the constants?

(c) Take a fluorite bond of 2.20 Å and formal charges. Find the matching rutile bond, the common energy, and the energy difference when the bonds are equally long. What changes if all charges are reduced to 0.7 of their formal values, or if the two structures have different charges?

(d) The rutile cell has an adjustable shape. How far does the answer depend on it?

(e) Is rutile, with its shorter bonds, the denser crystal at the matching length?

(f) Add a repulsion \(B/d^n\) for every nearest Hf–O bond, with the same \(B\) and \(n\) in both structures. Does rutile reach the matching length, and which structure has the lower total energy?

## Solution

### (a) The energy and the Madelung constant

The potential at ion \(i\) due to all the others is \(\phi_i=\sum_{j\ne i}q_j/r_{ij}\). The energy per formula unit is

\[
E=\frac12\sum_{i\,\in\,\text{f.u.}} q_i\phi_i
=\frac12\sum_{i\,\in\,\text{f.u.}}\ \sum_{j\neq i}\frac{q_iq_j}{r_{ij}} .
\]

The factor \(1/2\) is needed because each pair interaction would otherwise be shared out twice, once to each partner.

The sum over \(j\) runs over an infinite crystal, and its value can depend on the order in which the terms are added. To fix its meaning, multiply each term by \(e^{-\varepsilon r_{ij}^2}\), add all terms, and then let \(\varepsilon\to0\). Distant ions are faded out smoothly, so no sharp surface contributes.

Now separate the charge and length scales. Write \(q_i=Qz_i\), with \(z=+2\) for Hf and \(z=-1\) for O, and \(r_{ij}=d\,\rho_{ij}\), where the \(\rho_{ij}\) are pure numbers fixed by the shape of the crystal. Then

\[
E=\frac{Q^2}{d}\left[\frac12\sum_{i\,\in\,\text{f.u.}}\ \sum_{j\ne i}\frac{z_iz_j}{\rho_{ij}}\right]
\equiv-\frac{MQ^2}{d}.
\]

The bracket is negative for these crystals, because attraction between unlike neighbours outweighs repulsion between like ions. Hence \(M>0\). The constant depends on the arrangement and on the cell shape, but not on \(Q\) or on a uniform change of all lengths.

A different convention takes out the product of the two charge magnitudes, \(2Q\cdot Q=2Q^2\). The constants are then half as large, 2.52 and 2.41. The energies and the ratio of the constants are unchanged, provided both constants follow the same convention.

### (b) The matching condition

Let the bond lengths be \(d_f\) and \(d_r\). Equal energies mean

\[
-\frac{M_fQ^2}{d_f}=-\frac{M_rQ^2}{d_r}.
\]

The charges are equal in the two structures, so \(-Q^2\) cancels. Multiplying by \(d_fd_r\) gives \(M_fd_r=M_rd_f\), or

\[
\frac{d_r}{d_f}=\frac{M_r}{M_f}=\frac{4.82}{5.04}=0.9563 .
\]

The shortening, relative to the fluorite bond, is

\[
\frac{d_f-d_r}{d_f}=1-\frac{M_r}{M_f}=\frac{5.04-4.82}{5.04}=0.0437 ,
\]

which is 4.4 percent, as required. The direction follows from the sign of the energy. At a given bond length rutile is less strongly bound, since \(M_r<M_f\), and shortening its bonds makes \(-M_rQ^2/d_r\) more negative. If the two constants were equal, no shortening would be needed.

The reference length matters when the percentage is quoted. Relative to the rutile bond, the fluorite bond is \(0.22/4.82=4.6\) percent longer. Both figures describe the same pair of lengths.

Each constant is rounded to two decimals and may be off by 0.005. The smallest shortening comes from the largest \(M_r\) with the smallest \(M_f\), and the largest from the opposite choice:

\[
1-\frac{4.825}{5.035}=4.17\%,\qquad
1-\frac{4.815}{5.045}=4.56\%.
\]

A difference of two similar numbers magnifies their relative errors. Rounding errors of about 0.1 percent in each constant therefore move the shortening by about 0.2 percentage points either way.

### (c) Lengths and energies for a 2.20 Å fluorite bond

The matching rutile bond is

\[
d_r=0.9563\times2.20\ \text{Å}=2.104\ \text{Å},
\]

or 3.976 bohr. The bond has become 0.096 Å shorter.

For energies in eV with lengths in Å, the product of two unit charges brings the factor 14.3996 eV Å. With \(Q=2\), the prefactor is \(4\times14.3996=57.598\) eV Å. The common energy is

\[
E=-\frac{5.04\times57.598}{2.20}\ \text{eV}=-131.95\ \text{eV}
\]

per formula unit, or −4.849 hartree. Its zero is the set of separated ions, not of neutral atoms.

If rutile instead keeps the fluorite bond length, its energy is

\[
E_r(d_f)=-\frac{4.82\times57.598}{2.20}\ \text{eV}=-126.19\ \text{eV},
\]

so it lies above fluorite by

\[
\Delta E=\frac{(M_f-M_r)Q^2}{d_f}=5.76\ \text{eV}.
\]

The slope of the rutile energy connects this gap with the shortening. Since \(dE_r/dd=M_rQ^2/d^2\), the slope at 2.20 Å is \(126.19/2.20=57.4\) eV/Å. A shortening of 0.096 Å at this constant slope would recover 5.5 eV. The remainder comes from the steepening of the slope as the bond contracts.

**Charges reduced equally.** With all charges at 0.7 of their formal values, \(Q^2\) falls by the factor \(0.7^2=0.49\). The gap becomes \(0.49\times5.76=2.82\) eV, but the matching length is still 2.104 Å, because \(Q\) dropped out of the condition in (b). The percentage thus needs equal charges in the two structures, but not formal charges.

**Charges that differ.** If the charge factors are \(Q_f\) and \(Q_r\), equality of the energies reads \(M_fQ_f^2/d_f=M_rQ_r^2/d_r\), so that

\[
\frac{d_r}{d_f}=\frac{M_r}{M_f}\left(\frac{Q_r}{Q_f}\right)^2 .
\]

No shortening is needed when \(Q_r/Q_f=\sqrt{M_f/M_r}=1.0226\), that is, when the rutile charges are 2.26 percent larger. A charge excess of 1 percent already lowers the required shortening to \(1-0.9563\times1.01^2=2.4\) percent. The assumption of equal charges is therefore a sensitive one.

### (d) The shape of the rutile cell

Fluorite is cubic with all ions at fixed fractional positions, so it has one bond length and one value of \(M\). Rutile is tetragonal, with edges \(a,a,c\). Hafnium occupies the corner and the centre of the cell, and oxygen sits at \(\pm(u,u,0)\) and \((\tfrac12\pm u,\tfrac12\mp u,\tfrac12)\) in fractions of the edges. Both \(c/a\) and \(u\) can change without changing the symmetry.

Each Hf has two bonds of one length and four of another. The first follows from the vector between the corner Hf and the oxygen at \((u,u,0)\), the second from the vector between that oxygen and the central Hf:

\[
\frac{d_1}{a}=\sqrt2\,u,\qquad
\frac{d_2}{a}=\sqrt{2\left(\tfrac12-u\right)^2+\frac14\left(\frac ca\right)^2}.
\]

As a trial shape take \(c/a=0.644\) and \(u=0.305\), roughly that of TiO2 in the rutile structure. It is not a relaxed HfO2 cell. The formulas give \(d_1=0.4313a\) and \(d_2=0.4240a\), with mean

\[
\frac{d}{a}=\frac{2\times0.4313+4\times0.4240}{6}=0.4264 .
\]

The lattice sums can be evaluated in two ways. The Ewald method splits the Coulomb sum into rapidly converging parts in real and reciprocal space. The other way is the faded direct sum of part (a), extrapolated to \(\varepsilon=0\). For fluorite they give 5.0388 and 5.0389, and for this rutile cell 4.8020 and 4.8022. The fluorite value rounds to the given 5.04. The rutile value is 0.4 percent below the given 4.82.

Equating the two lattice energies directly, without the given constants, leads to a shortening of 4.70 percent for this cell. The search for the matching length gives the same result with formal and with reduced charges.

The length convention also has to be kept. If the shortest rutile bond is used as the unit, the same cell has \(M=4.7743\). The ratio to 5.0388 then says that the shortest bond must lie 5.2 percent below the fluorite bond. The energy of the crystal has not changed; a different bond is being compared.

A second family of cells has six equal bonds. Setting \(d_1^2=d_2^2\) gives

\[
2u^2=2\left(\tfrac14-u+u^2\right)+\frac14\left(\frac ca\right)^2
\quad\Longrightarrow\quad
u=\frac14+\frac18\left(\frac ca\right)^2 ,
\]

because the terms \(2u^2\) cancel. Three members of this family give:

| \(c/a\) | \(u\) | \(M\) | shortening |
|---|---|---|---|
| 0.600 | 0.2950 | 4.7725 | 5.28% |
| 0.644 | 0.3018 | 4.7999 | 4.74% |
| 0.680 | 0.3078 | 4.8114 | 4.51% |

All the cells examined need shorter bonds than fluorite, by 4.5 to 5.3 percent. The figure of 4.4 percent belongs to the given constant 4.82, which lies slightly above the values found for these shapes. The range describes the sampled cells and is not a bound on all rutile cells.

### (e) Shorter bonds in a less dense crystal

The cubic fluorite cell of edge \(A\) contains four formula units. An oxygen at \((\tfrac14,\tfrac14,\tfrac14)\) is bonded to the Hf at the origin, so \(d_f=\sqrt3A/4\) and \(A=4d_f/\sqrt3\). The volume per formula unit is

\[
V_f=\frac{A^3}{4}=\frac14\,\frac{64\,d_f^3}{3\sqrt3}=\frac{16\,d_f^3}{3\sqrt3}=32.79\ \text{Å}^3 .
\]

The rutile cell contains two formula units. For the trial shape of part (d), a mean bond of 2.104 Å requires \(a=2.104/0.4264=4.934\) Å, and

\[
V_r=\frac{a^2c}{2}=\frac{0.644\,a^3}{2}=38.68\ \text{Å}^3 .
\]

Rutile is therefore about 18 percent larger per formula unit, in spite of its shorter bonds. With the trial cell's own matching length, 4.70 percent below the fluorite bond, the excess is about 17 percent. Bond length alone does not set the density; the packing of the ions matters as well. To bring this rutile cell down to the fluorite volume at fixed shape, its bonds would have to contract by a further factor \((1.180)^{-1/3}=0.946\), well beyond the electrostatic matching length. At the lengths considered here, pressure favours fluorite, since the term \(p(V_r-V_f)\) in the enthalpy difference is positive.

### (f) Does rutile reach the matching length?

The electrostatic energy alone would pull the ions together without limit. A bond length is set when short-range repulsion opposes it. Let \(N\) be the number of nearest Hf–O bonds per formula unit, so \(N_f=8\) and \(N_r=6\). Treat all nearest bonds within a structure as equally long, with length \(d\), and take

\[
E(d)=-\frac{MQ^2}{d}+\frac{NB}{d^n},\qquad n>1 .
\]

The cell shape is held fixed while \(d\) changes, so \(M\) is constant. At equilibrium

\[
\frac{dE}{dd}=\frac{MQ^2}{d^2}-\frac{nNB}{d^{n+1}}=0
\quad\Longrightarrow\quad
d^{\,n-1}=\frac{nNB}{MQ^2}.
\]

This is a minimum. Inserting the condition into the second derivative gives

\[
\frac{d^2E}{dd^2}=-\frac{2MQ^2}{d^3}+\frac{n(n+1)NB}{d^{n+2}}
=\frac{(n-1)MQ^2}{d^3}>0 .
\]

Dividing the equilibrium condition for rutile by that for fluorite removes \(n\), \(B\) and \(Q\) from the right-hand side:

\[
\frac{d_r}{d_f}=\left(\frac{N_rM_f}{N_fM_r}\right)^{1/(n-1)}
=\left(\frac{6\times5.04}{8\times4.82}\right)^{1/(n-1)}
=0.7842^{\,1/(n-1)} .
\]

Rutile has fewer repelling bonds per formula unit, so its bonds contract. The contraction is smaller when the repulsion is steeper.

For the energy at the minimum, the equilibrium condition gives \(NB/d^n=MQ^2/(nd)\). Hence

\[
E_{\min}=-\left(1-\frac1n\right)\frac{MQ^2}{d}.
\]

With a common \(n\), the prefactor is the same in both structures. The total energies at the two minima are then equal under the condition already found in (b), \(d_r/d_f=M_r/M_f\). Rutile is lower in total energy if its bonds contract by more than 4.4 percent, and higher if they contract by less.

The exponent at which the two structures balance follows from \(0.7842^{1/(n-1)}=0.9563\). Taking logarithms,

\[
n=1+\frac{\ln(N_rM_f/N_fM_r)}{\ln(M_r/M_f)}
=1+\frac{-0.2430}{-0.0446}=6.45 .
\]

Two exponents on either side show the effect. In each case \(B\) is chosen so that the fluorite bond stays at 2.20 Å.

For \(n=8\), the rutile bond is 2.125 Å, a contraction of 3.41 percent, which is not enough. The minimum energies are

\[
E_f=-\tfrac78\times131.95=-115.5\ \text{eV},\qquad
E_r=-\tfrac78\times\frac{4.82\times57.598}{2.125}=-114.3\ \text{eV},
\]

so rutile lies 1.14 eV higher. For \(n=6\), the bond is 2.096 Å, a contraction of 4.74 percent, and rutile lies 0.44 eV lower. Direct minimization of \(E(d)\) confirms both bond lengths and both energy differences.

The balancing exponent is sensitive to the Madelung constants. It can also be written as \(n=\ln(4/3)/\ln(M_f/M_r)\), and rounding of the given constants alone moves it between about 6.2 and 6.8. With the constants 5.0388 and 4.8020 of the trial cell in part (d) it is 5.98, and at \(n=6\) rutile then lies 0.02 eV above fluorite instead of 0.44 eV below. These two values use the mean bond length in the repulsion; if the two kinds of bond in the trial cell keep their own lengths, they become 5.95 and 0.05 eV. The sign found for \(n=6\) therefore belongs to the given constants and not to every rutile cell.

In the limit of very hard ions, \(n\to\infty\), the length ratio tends to 1 and the prefactor \(1-1/n\) also tends to 1. Rutile then lies above fluorite by the full 5.76 eV of part (c).

### What this says about real hafnia

A fluorite bond of 2.20 Å corresponds to a cubic cell edge of 5.08 Å, close to that of cubic HfO2; the mean bond in the monoclinic form is somewhat shorter, about 2.14 Å. The stable form at ordinary conditions is monoclinic, with seven oxygen neighbours around each Hf, and the ferroelectric films used in memory capacitors contain a polar orthorhombic phase. Neither is one of the two structures compared here, and rutile is not a usual form of HfO2.

Energy differences between the common polymorphs are a few tenths of an electronvolt per formula unit or less. With the given constants, changing \(n\) from 6 to 8 moves the rutile–fluorite difference by \(1.14+0.44=1.58\) eV and reverses its sign. The thermal energy at 300 K, 0.026 eV, is small beside this uncertainty. Real oxides also break the assumption of rigid, equal charges: by part (c), rutile charges only 2.26 percent larger than those in fluorite remove the required shortening altogether. Covalent bonding, polarization of the ions, oxygen–oxygen repulsion and relaxation of the cell shape are left out as well. The matching length is thus a sound statement about point-ion electrostatics, but it cannot rank the polymorphs. The main computed values are printed by the program.

## Calculated quantities

```
Input Madelung constant, fluorite: 5.04
Input Madelung constant, rutile: 4.82
Chosen fluorite bond: 2.20 angstrom
Charge factor Q: 2 e
Coulomb constant e^2/(4 pi eps0): 14.3996 eV angstrom
Matching bond ratio, rutile/fluorite: 0.9563
Required shortening: 4.37 percent
Shortening, lower rounding limit: 4.17 percent
Shortening, upper rounding limit: 4.56 percent
Matching rutile bond: 2.104 angstrom
Matching rutile bond, converted: 3.976 bohr
Decrease in bond length: 0.096 angstrom
Common electrostatic energy: -131.95 eV per formula unit
Common energy, converted: -4.849 hartree
Rutile energy at fluorite bond: -126.19 eV
Gap at equal bond length: 5.76 eV per formula unit
Reduced charge / formal charge: 0.7
Gap with reduced charges: 2.82 eV
Charge increase that closes gap: 2.26 percent
Rutile test cell c/a: 0.644
Rutile test cell u: 0.305
Rutile shortest bond / a: 0.4240
Rutile longest bond / a: 0.4313
Rutile mean bond / a: 0.4264
Ewald M, fluorite: 5.0388
Direct-sum M, fluorite: 5.0389
Ewald M, rutile, mean bond: 4.8020
Direct-sum M, rutile, mean bond: 4.8022
Ewald M, rutile, shortest bond: 4.7743
Largest Ewald convergence shift in M: 8.9e-16
Shortening from lattice energies: 4.70 percent
Equal-bond rutile c/a=0.600, u=0.2950: M=4.7725, shortening=5.28 percent
Equal-bond rutile c/a=0.644, u=0.3018: M=4.7999, shortening=4.74 percent
Equal-bond rutile c/a=0.680, u=0.3078: M=4.8114, shortening=4.51 percent
Fluorite volume per formula unit: 32.79 angstrom^3
Rutile lattice length a at matching: 4.934 angstrom
Rutile volume at matching: 38.68 angstrom^3
Rutile volume excess: 18.0 percent
Repulsion crossing exponent n: 6.45
Rutile equilibrium bond, n=6: 2.096 angstrom
Equilibrium shortening, n=6: 4.74 percent
Total energy, rutile minus fluorite, n=6: -0.44 eV
Rutile equilibrium bond, n=8: 2.125 angstrom
Equilibrium shortening, n=8: 3.41 percent
Total energy, rutile minus fluorite, n=8: 1.14 eV
Thermal energy kT at 300 K: 0.0259 eV
```
